# Fermi level of a weakly compensated semiconductor from acceptor–donor complexes, part 2

An n-type semiconductor has randomly placed donors of density \(N\) and independently placed acceptors of density \(KN\), with \(K\ll1\). Every acceptor has charge \(-1\), and ionized donors have charge \(+1\). Charges interact as points in a dielectric constant \(\kappa\), with \(e^2=1\). The temperature goes to zero first, then \(K\). The problem is to find the number \(c\) in the Fermi level, measured from the level of an isolated neutral donor:

\[
\mu=c\,\frac{N^{1/3}}{\kappa}.
\]

For donors at distances \(r_i\) from an acceptor and \(r_{ij}\) from each other, ionizing the set \(S\) costs

\[
E_S=\sum_{i\in S}\left(\mu-\frac{1}{\kappa r_i}\right)
+\sum_{i<j\in S}\frac{1}{\kappa r_{ij}} .
\]

The lowest-energy set has at most two members. A single ionized donor lies within \(r_\mu=1/(\kappa\mu)\), and both members of a pair lie within \(r_\mu/2\), the half-radius sphere. Scaled distances are \(\rho_i=r_i/r_\mu\) and \(d_{ij}=r_{ij}/r_\mu\).

The mean number of donors in the half-radius sphere is \(m=\pi/(6c^3)\). An acceptor has zero, one or two ionized donors with probabilities \(P_0,P_1,P_2\), giving complexes of charge \(-1\), \(0\) and \(+1\). Neutrality requires \(P_0=P_2\), with

\[
P_0=e^{-8m},\qquad
P_2=\sum_{k\ge2}e^{-m}\frac{m^k}{k!}\,p_k .
\]

Here \(p_k\) is the probability that, with \(k\) random donors in the half-radius sphere, the lowest-energy set is a pair.

Counting valid pairs independently, without competition between them, replaces \(P_2\) by \(p_2m^2/2\). Here \(p_2=I/(\pi/6)^2=288J=0.0914\), where \(I=8\pi^2J\) is the integral over the scaled positions of two donors that form a valid pair. The resulting pair balance

\[
e^{-8m}=\frac{p_2m^2}{2}
\]

gives \(m=0.5398\) and \(c=0.990\). A small relative change \(\delta\) in the pair number moves this root by

\[
\delta\ln c=\frac{\delta}{24m+6}\approx\frac{\delta}{19}.
\]

With competition included, \(c\) is bounded by

\[
0.960\le c\le0.990 .
\]

### The full one-acceptor result

Random placements of donors in the half-radius sphere give \(p_3=0.186\) and \(p_4=0.267\). Counting pairs independently would have given \(3p_2=0.274\) and \(6p_2=0.549\), so competition is strong once three or four donors are present.

Solving \(P_0=P_2\) with these probabilities, and with those up to eight donors, yields

\[
m=0.555,\qquad c=0.981,\qquad P_0=P_2=0.0118 .
\]

The terms can be followed at the root. The factor \(e^{-m}\) is 0.574. The contributions to \(P_2\) are 0.0081 from two donors, 0.0030 from three and 0.0006 from four, with about 0.0001 from larger numbers. On the other side, \(e^{-8m}=e^{-4.438}=0.0118\).

The sampling error of \(c\) is 0.00004. Two independent sets of placements gave values of \(c\) that differ by 0.0001, and stopping at five donors instead of eight shifts \(c\) by less than 0.0001. The difference between 0.981 and 0.990 is therefore a real effect of competition. The value 0.99 overestimates the full one-acceptor result by about 0.9 percent. The sensitivity found earlier accounts for this: at the full root the independent count would be \(p_2m^2/2=0.0141\), whose logarithm exceeds that of 0.0118 by 0.18, and \(0.18/19\approx0.009\).

A separate search tested the reasoning from the energy expression itself. For 100,000 acceptors at this value of \(c\), donors were placed at random in a sphere larger than \(r_\mu\), and the lowest-energy set was sought among all sets with up to four members. The search gave

\[
P_0=0.0117,\qquad P_1=0.9763,\qquad P_2=0.0120,
\]

with a statistical error of 0.0003 on \(P_0\) and \(P_2\). The mean number of ionized donors was 1.0003, as neutrality requires within the error. No set of three or four was lowest, and the largest distance of a pair member was \(0.490\,r_\mu\), below the limit of one half. The independent count, 0.0141, would have missed the searched \(P_2\) by about six statistical errors.

### Why other acceptors drop out, and how slowly

The complexes with charges \(\pm1\) produce a fluctuating potential. Let \(\varphi\) be the slowly varying shift it gives to electron energies. A local group of impurities then behaves as if the Fermi level were \(\mu-\varphi\). With \(q=P_2-P_0\) the mean charge per acceptor, and \(q(\mu)=0\), the induced charge density is

\[
KN\,q(\mu-\varphi)\approx-KNq'\varphi=KN|q'|\varphi ,
\qquad q'=\frac{dq}{d\mu}<0 .
\]

The electrostatic potential is \(-\varphi\), because an electron has charge \(-1\). Poisson's equation \(\nabla^2(-\varphi)=-4\pi KN|q'|\varphi/\kappa\) becomes

\[
\nabla^2\varphi=\frac{\varphi}{r_s^2},\qquad
r_s=\left(\frac{4\pi KN|q'|}{\kappa}\right)^{-1/2}.
\]

Where electron energies are raised, more donors are emptied, and their positive charge lowers the energies again. This is screening. The potential of a unit charge becomes \(e^{-r/r_s}/(\kappa r)\), which satisfies the equation away from the charge and has the Coulomb form near it.

For independently placed charges of both signs, the variance is the sum of the squared contributions:

\[
\gamma^2=KN(P_0+P_2)\int_0^\infty4\pi r^2\,
\frac{e^{-2r/r_s}}{\kappa^2r^2}\,dr
=\frac{2\pi KN(P_0+P_2)\,r_s}{\kappa^2}.
\]

Since \(r_s\propto K^{-1/2}\), the rms fluctuation scales as \(\gamma\propto K^{1/4}\). It vanishes with \(K\). The neutral complexes also contribute, as dipoles. Their mean square length is about \(\overline{p^2}=0.34\,N^{-2/3}\), and those farther away than \(r_\mu\) add a variance of about \(4\pi KN\overline{p^2}/(3\kappa^2r_\mu)\). Their rms potential falls as \(K^{1/2}\), faster than \(\gamma\), so the charged complexes dominate in the limit. The number of charged complexes in a screening volume scales as \(K\,r_s^3\propto K^{-1/2}\) and grows, so the averaged treatment becomes consistent in the limit. The chance that another acceptor lies within a fixed distance falls as \(K\). The one-acceptor balance is thus the limiting problem, by a physical argument and not by a rigorous proof.

The approach is slow because \(\gamma\) falls only as \(K^{1/4}\) and because \(P_0\) is sensitive to energy. From \(\ln P_0=-8m\) and \(m\propto\mu^{-3}\),

\[
\frac{d\ln P_0}{d\mu}=\frac{24m}{\mu}\approx\frac{13}{\mu}.
\]

The fluctuations are weak in their effect on \(P_0\) only when \(13\gamma/\mu\ll1\). For the charged complexes alone, this product equals one at \(K=0.004\). The dipoles contribute about as much there, so the condition requires a still smaller \(K\).

### An anisotropic dielectric

Many crystals have different dielectric constants along different axes. Let the principal values be \(\epsilon_1,\epsilon_2,\epsilon_3\), with product \(\Delta\). The potential of a unit charge obeys

\[
\sum_i\epsilon_i\frac{\partial^2V}{\partial x_i^2}=-4\pi\delta(\mathbf x).
\]

Set \(x_i=\sqrt{\epsilon_i}\,X_i\). The left side becomes the ordinary Laplacian in \(\mathbf X\). Since \(d^3x=\sqrt\Delta\,d^3X\), the delta function becomes \(\delta(\mathbf X)/\sqrt\Delta\), and therefore

\[
V=\frac{1}{\sqrt\Delta\,|\mathbf X|}.
\]

In the new coordinates, all charges interact isotropically with strength \(1/\sqrt\Delta\), and random donors remain random with density \(N\sqrt\Delta\). The isotropic result gives

\[
\mu=c\,\frac{(N\sqrt\Delta)^{1/3}}{\sqrt\Delta}
=c\,\frac{N^{1/3}}{\Delta^{1/3}} .
\]

The correct \(\kappa\) is the geometric mean \((\epsilon_1\epsilon_2\epsilon_3)^{1/3}\), with the same \(c\). For equal constants it reduces to their common value.

### Worked example: n-type GaN

GaN suits the model in that its conduction band has one valley with a nearly isotropic mass, and its shallow donors are close to hydrogenic. The example also assumes a single donor species and no charged dislocations. The levels of different species, such as silicon and oxygen, can differ by a few meV, which is as large as the \(\mu\) found below, so a mixture would need its own calculation. The model inputs, chosen to be of the size found in GaN and not meant as precise measured values, are dielectric constants 9.5 across and 10.4 along the axis, and an effective mass of 0.2 electron masses. I take \(N=10^{16}\ \mathrm{cm^{-3}}\) and \(K=0.03\). Then

\[
\kappa=(9.5^2\times10.4)^{1/3}=9.79,\qquad
N^{-1/3}=464\ \text{Å}.
\]

With \(e^2=14.40\) eV Å in these units, the energy scale is

\[
\frac{e^2N^{1/3}}{\kappa}=\frac{14.40}{9.79\times464.2}=0.00317\ \text{eV}.
\]

The pair balance gives \(\mu=0.990\times0.00317=0.00314\) eV. The full one-acceptor result is

\[
\mu=0.981\times0.00317=0.00311\ \text{eV},
\]

equivalent to 36 K. The ionization radius for the mean constant \(\kappa\) is \(r_\mu=464/0.981=473\) Å, and half of it is 237 Å. In the crystal each sphere becomes an ellipsoid of the same volume, with half-axes multiplied by \(\sqrt{\epsilon_i/\kappa}\): 3 percent longer along the axis and 1.5 percent shorter across it. Both donors of a pair therefore lie within about 244 Å of their acceptor. For hopping, \(\mu\) is the energy needed to ionize an isolated donor by sending its electron to the Fermi level.

**Finite compensation.** The slope at the root is \(dq/dc=-0.226\). Since \(\mu=cN^{1/3}/\kappa\), the screening length is

\[
r_s=\frac{N^{-1/3}}{\sqrt{4\pi K|dq/dc|}}
=\frac{464}{\sqrt{12.57\times0.03\times0.226}}\approx1590\ \text{Å}.
\]

The formula for \(\gamma\) gives 0.00039 eV, or 13 percent of \(\mu\), and the product that should be small is 1.7. A sphere of radius \(r_s\) contains only

\[
\frac{4\pi}{3}\,(2\times0.0118)\times0.03\times(3.42)^3\approx0.12
\]

charged complexes, where 3.42 is \(r_s/N^{-1/3}\). Neither condition for the screening estimate holds at this \(K\), so \(\gamma\) indicates a size and is not a correction to be applied. It also leaves out the dipoles of the neutral complexes, whose rms potential at this \(K\) is larger, about 20 percent of \(\mu\). The quoted \(\mu\) is the limiting value. Its error at \(K=0.03\) is not computed here.

**Orbital size.** The hydrogenic donor radius is \(a_d=\kappa/0.2\) Bohr radii, or 25.9 Å, and the binding energy is 0.0284 eV. The chance that no donor lies within \(r\) of a given donor is \(e^{-4\pi Nr^3/3}\), so the mean nearest-neighbour distance is

\[
\int_0^\infty e^{-4\pi Nr^3/3}\,dr
=\Gamma\!\left(\tfrac43\right)\left(\frac{4\pi N}{3}\right)^{-1/3}=257\ \text{Å},
\]

about ten donor radii. To estimate the resonance energy, let \(R\) be this distance in donor radii and use two orbitals \(e^{-r}/\sqrt\pi\). Let \(r_a,r_b\) be the distances of the electron from the two centres, with \(\xi=(r_a+r_b)/R\) and \(\eta=(r_a-r_b)/R\). The volume element, integrated over the azimuth, is \((\pi R^3/4)(\xi^2-\eta^2)\,d\xi\,d\eta\). The overlap \(S\) and the attraction integral \(A\) of the product of the orbitals are

\[
S=\frac{R^3}{4}\int_1^\infty\!d\xi\int_{-1}^{1}\!d\eta\,(\xi^2-\eta^2)e^{-R\xi}
\approx\frac{R^2}{3}e^{-R},
\]

\[
A=R^2\int_1^\infty\xi e^{-R\xi}\,d\xi=(1+R)e^{-R}.
\]

The coupling, apart from its sign, is \(A\) minus \(S\) times the attraction of one orbital to the other centre, which is about \(1/R\). At large \(R\) this leaves

\[
t\approx\left(R-\frac R3\right)e^{-R}=\frac{2R}{3}e^{-R}
\]

in units of twice the binding energy. For \(R=9.92\) it gives \(1.8\times10^{-5}\) eV, or 0.6 percent of \(\mu\). The exact two-centre coupling at this distance is about 12 percent larger, \(2.1\times10^{-5}\) eV. At this typical distance the charges are well localized, but the coupling grows exponentially for closer pairs. About a fifth of the donors have a neighbour within 6.8 donor radii, where the coupling exceeds a tenth of \(\mu\), and about 4 percent have one within 3.9 radii, where it exceeds \(\mu\). Such pairs are easier to ionize than single donors, by up to about half of \(\mu\) near four radii. A rough estimate puts the resulting rise of \(\mu\) at a few percent. This exceeds the 0.9 percent difference between 0.990 and 0.981, so at this density the point-charge value holds only to a few percent.

**Temperature.** The number of donors per unit energy around an acceptor, near the radius \(r_\mu\), follows from \(E=1/(\kappa r)\) and \(|dr/dE|=\kappa r^2\). It equals

\[
4\pi r_\mu^2N\,\kappa r_\mu^2=\frac{4\pi Nr_\mu^3}{\mu}=\frac{24m}{\mu}.
\]

At 1 K, \(k_BT/\mu=0.028\), and an energy interval \(k_BT\) holds 0.37 donors per acceptor. The charge of some complexes therefore fluctuates thermally, but this smearing hardly moves the balance at 1 K. Spin matters more: a neutral donor has two spin states and an ionized one has a single state, which acts like an extra cost \(k_BT\ln2\) for each ionization. Neutrality then lowers \(\mu\) by \(k_BT\ln2\), about 2 percent at 1 K.

Isolated donors set a second limit. A neutral donor has two spin states, so its ionized fraction is \(1/(1+2e^{\mu/k_BT})\approx\frac12e^{-\mu/k_BT}\). This equals \(KP_0\), the number of acceptors without an ionized donor per donor, at

\[
T=\frac{\mu/k_B}{\ln[1/(2KP_0)]}
=\frac{36.1\ \text K}{\ln[1/(2\times0.03\times0.0118)]}\approx5.0\ \text K .
\]

The temperature must be well below this value. As \(K\to0\) the logarithm grows and the limit falls towards zero, which is why the temperature must be taken to zero first.

**Growth.** Donors and acceptors that are charged and mobile during growth attract each other. At a rough growth temperature \(T_g=1300\) K, the ratio \(b=\mu/(k_BT_g)\) is 0.028. To first order, and without screening, the donor density around an acceptor is multiplied by \(1+b/\rho\). The mean number within \(r_\mu\) then rises by the factor

\[
3\int_0^1\rho^2\left(1+\frac b\rho\right)d\rho=1+\frac{3b}{2}\approx1.04 .
\]

This lowers \(\ln P_0\) by \(4.44\times0.0416\approx0.18\). With \(P_2\) held fixed, the sensitivity factor 19 turns this into a rise of \(\mu\) by about one percent. The higher donor density near the acceptor also raises \(P_2\), which pushes \(\mu\) in the same direction by a comparable amount, so this figure shows only the order of size.

**The real case.** The dielectric constants, mass and donor density are ordinary values for n-type GaN, while \(K=0.03\) is a low compensation, and more strongly compensated layers lie farther from the limit. At this donor density the finite orbital size already limits the accuracy of \(\mu\) to a few percent, and more so at higher densities. Small compensation is an assumption that real layers strain, and the resulting shift of \(\mu\) at this \(K\) is not computed here. The result concerns hopping at cryogenic temperatures. At 300 K, \(k_BT\) is 8.3 times \(\mu\) and comparable with the donor binding energy, so conduction-band electrons, which the model omits, must be included, and this \(\mu\) should not be used for a room-temperature device.

The main values are listed in the numerical output below; the dipole, spin and growth estimates follow from the formulas given here.

## Values computed for the example and the checks

```
J closed form = 305/48 - 55*log(2)/6
J = 3.17511534e-04
pair integral I = 0.025070 r_mu^6
I by random pairs = 0.02498 +- 0.00014 r_mu^6
p2 = 0.09144; p3 = 0.1855; p4 = 0.2670
pair balance: m = 0.53979, c = 0.98990
pair balance: P0 = 0.01332
lower bound on c = 0.96044
full problem: m = 0.5548, c = 0.98088
standard error of full c = 0.000040
full problem: P0 = P2 = 0.01181
c shift between two runs = -0.000103
c shift, 5 instead of 8 donors = -0.0000445
set search: P0 = 0.01173, P1 = 0.97628
set search: P2 = 0.01199, error of P0 or P2 = 0.00034
set search: acceptors = 100000, triples = 0
set search: mean ionized donors = 1.00026
largest radius in a pair = 0.4904 r_mu
GaN rough inputs: eps = 9.5, 10.4; mass = 0.2 m_e
N = 1.0e+16 cm^-3; K = 0.03
geometric mean kappa = 9.791
N^(-1/3) = 464.2 angstrom
e^2 N^(1/3)/kappa = 0.003169 eV
mu, pair balance = 0.003137 eV
mu, full problem = 0.003108 eV
mu/k_B, full problem = 36.1 K
r_mu = 473.2 angstrom; half = 236.6 angstrom
donor orbital radius = 25.9 angstrom
hydrogenic donor binding = 0.0284 eV
mean neighbour distance = 257.1 angstrom
resonance energy there = 1.84e-05 eV
charge slope dq/dc = -0.2264
screening length = 1589 angstrom
rms potential energy gamma = 0.000391 eV
gamma/mu = 0.126
gamma times d ln P0/d mu = 1.68
K where that product is one = 0.0038
kT/mu at 1 K = 0.0277
donors per acceptor in a kT shell, 1 K = 0.37
kT/mu at 300 K = 8.32
isolated-donor crossover temperature = 4.97 K
mu/kT at rough growth T 1300 K = 0.0277
```
